\section*{Why Silica's Static Permittivity Exceeds Its Squared Visible Refractive Index}

\section*{Two measurements of one glass}

\textbf{Q:} I make a capacitor with dry amorphous silica and find a relative permittivity near 3.9. In yellow light the same glass has a refractive index of about 1.46, whose square is 2.13. I learned that $n^2=\epsilon$. Which measurement is wrong?

\textbf{A:} Neither. For a transparent, nonmagnetic material $n^2(\omega)=\epsilon(\omega)$, with both sides taken at the same frequency. Your capacitor works at kilohertz and your light at about $5\times10^{14}$ Hz. We must ask which charges can follow the field at each frequency.

Electrons can move relative to nuclei, and nuclei can move relative to one another. Take a sample of volume $V$ in a uniform macroscopic field $E$ along $x$. Let $u_i$ be the nuclear displacements, where $i$ labels every atom and Cartesian direction. For small displacements and fields, with the electrons relaxed, the energy is
\begin{equation}
F=\tfrac12\sum_{ik}K_{ik}u_iu_k-E\sum_i Z_iu_i-\tfrac12V\epsilon_0(\epsilon_e-1)E^2 .
\end{equation}
Here $K$ holds the spring constants at zero macroscopic field, and $\epsilon_e$ is the permittivity with the nuclei clamped. The polarization is $-V^{-1}\partial F/\partial E$ and the force on coordinate $i$ is $-\partial F/\partial u_i$:
\begin{align}
P&=\epsilon_0(\epsilon_e-1)E+\frac1V\sum_iZ_iu_i,\\
m_i\ddot u_i&=-\sum_kK_{ik}u_k+Z_iE .
\end{align}
The same $Z_i$ appears in both because both come from one term of $F$. It is an effective charge: it includes the electronic charge that shifts when a nucleus moves. Moving the whole neutral sample creates no polarization, so the $Z_i$ for motion along any one direction sum to zero.

\section*{Letting the nuclei move}

\textbf{Q:} A glass has an enormous number of coupled coordinates. How can you solve that?

\textbf{A:} By normal modes, which need no crystal order. Write $u_i=\sum_j e_{ij}q_j/\sqrt{m_i}$, where the $e_{ij}$ are orthonormal and satisfy
\begin{equation}
\sum_k\frac{K_{ik}}{\sqrt{m_im_k}}e_{kj}=\omega_j^2e_{ij}.
\end{equation}
Insert this in the equation of motion, divide by $\sqrt{m_i}$, multiply by $e_{ij}$ and sum over $i$. Orthonormality leaves one mode:
\begin{equation}
\ddot q_j+\omega_j^2q_j=Q_jE,\qquad Q_j=\sum_i\frac{Z_ie_{ij}}{\sqrt{m_i}} .
\end{equation}
For a field varying as $e^{-i\omega t}$, $\ddot q_j=-\omega^2q_j$, so $q_j=Q_jE/(\omega_j^2-\omega^2)$. The nuclear polarization is $V^{-1}\sum_jQ_jq_j$. Since $\epsilon_0\epsilon E=\epsilon_0E+P$,
\begin{equation}
\epsilon(\omega)=\epsilon_e+\sum_j\frac{S_j\omega_j^2}{\omega_j^2-\omega^2},\qquad
S_j=\frac{Q_j^2}{\epsilon_0V\omega_j^2}. \label{modes}
\end{equation}
Uniform translation has $\omega_j=0$, but also $Q_j=0$, and is left out. A mode with $Q_j\ne0$ both absorbs infrared light and adds a positive $S_j$ to the static permittivity.

\textbf{Q:} So what do my two instruments see?

\textbf{A:} Well below all the modes, each fraction multiplying $S_j$ tends to one. Well above them, $\omega_j^2-\omega^2\simeq-\omega^2$. Hence
\begin{align}
\epsilon(0)&=\epsilon_e+\sum_jS_j,\\
\epsilon(\omega)&\simeq\epsilon_e-\frac1{\omega^2}\sum_jS_j\omega_j^2\qquad(\omega\gg\omega_j).\label{high}
\end{align}
The capacitor sees electrons and nuclei. Visible light sees almost only electrons, because the field reverses before the nuclei have moved far. The small remaining lattice term is negative: a mass driven above its resonance moves against the force.

\textbf{Q:} Then heavier nuclei should lower the static value, since they are more sluggish?

\textbf{A:} No. At rest there is no acceleration, and the displacement follows from $\sum_kK_{ik}u_k=Z_iE$, which contains no mass. Heavier isotopes lower the infrared frequencies but, in this harmonic model, leave $\sum_jS_j$ unchanged.

A numerical test used a ring of 12 atoms with random springs between 0.7 and 1.3, in reduced units, and unequal charges summing to zero. Direct force balance and the mode sum agreed to one part in $10^9$. They still agreed after each mass was multiplied by a random factor between 0.5 and 3, which changed the highest squared frequency by more than 5\%.

\textbf{Q:} These vibrations are quantum objects. Is Newton's equation safe at room temperature?

\textbf{A:} For harmonic modes, yes. The potential energy of one mode in a static field is
\begin{equation}
\tfrac12\omega_j^2q_j^2-Q_jEq_j=\tfrac12\omega_j^2\Big(q_j-\frac{Q_jE}{\omega_j^2}\Big)^2-\frac{Q_j^2E^2}{2\omega_j^2}.
\end{equation}
The field moves the centre of the parabola and lowers every level equally. Level populations do not change, and the mean displacement is $Q_jE/\omega_j^2$ at any temperature. In an oscillating field, too, the mean $q_j$ obeys the classical equation, because the force is linear in $q_j$. This matters here: a typical silica rocking quantum is 57 meV, against $kT=26$ meV at 300 K. Anharmonicity can make $K$ depend on temperature, which this argument leaves out.

\section*{A prediction from spectra}

\textbf{Q:} I could choose the $S_j$ to add up to the missing 1.8. That would explain nothing. Can you obtain them without using 3.9?

\textbf{A:} Use two sets of frequencies. The $\omega_j$ above are transverse frequencies, now called $\omega_{Tj}$; they are the poles of $\epsilon$. In a longitudinal wave, the absence of free charge requires the component of $\epsilon_0\epsilon E$ along the wavevector to vanish. With $E\ne0$ this means $\epsilon(\omega_L)=0$. For weak damping, $\omega_T$ appears as a peak of $\epsilon''=\operatorname{Im}\epsilon$, and $\omega_L$ as a peak of $\operatorname{Im}(-1/\epsilon)$.

Suppose there are $M$ distinct active frequencies. Between neighbouring poles, $\epsilon$ rises with $\omega^2$ from $-\infty$ to $+\infty$, because each term of Eq.~\eqref{modes} has the positive slope $S_j\omega_{Tj}^2/(\omega_{Tj}^2-\omega^2)^2$. It therefore crosses zero once in each interval. Above the last pole it rises from $-\infty$ to $\epsilon_e>0$ and crosses once more. That makes $M$ zeros. Over a common denominator, the numerator is a polynomial of degree $M$ in $\omega^2$, so these are all its roots. The limit $\epsilon\to\epsilon_e$ fixes the prefactor:
\begin{equation}
\epsilon(\omega)=\epsilon_e\prod_j\frac{\omega_{Lj}^2-\omega^2}{\omega_{Tj}^2-\omega^2},\qquad
\frac{\epsilon(0)}{\epsilon_e}=\prod_j\frac{\omega_{Lj}^2}{\omega_{Tj}^2}. \label{lst}
\end{equation}
The second relation is the Lyddane--Sachs--Teller relation for several modes. To find one strength, multiply both forms of $\epsilon$ by $\omega_{Tj}^2-\omega^2$ and let $\omega\to\omega_{Tj}$. Only the $j$th term of the sum survives, and division by $\omega_{Tj}^2$ gives
\begin{equation}
S_j=\epsilon_e\frac{\omega_{Lj}^2-\omega_{Tj}^2}{\omega_{Tj}^2}
\prod_{k\ne j}\frac{\omega_{Lk}^2-\omega_{Tj}^2}{\omega_{Tk}^2-\omega_{Tj}^2}.
\end{equation}

\textbf{Q:} What does that give for silica?

\textbf{A:} I take three pairs with rough typical wavenumbers: rocking at 460 and 510, bending at 810 and 820, and stretching at 1080 and 1260 cm$^{-1}$, transverse first. The names describe the main motion of the oxygen atom in its Si--O--Si bridge.

First we need $\epsilon_e$ at zero frequency. The squared index is 2.1316, and the lattice term in the visible is $-0.0036$. Removing that term leaves an electronic part of 2.1352 at 589 nm, where the photon energy is 2.105 eV. Represent the electrons by one oscillator at a rough mean energy of 13 eV. Its susceptibility varies as $1/(1-\mathcal E^2/\mathcal E_0^2)$, with $\mathcal E$ the photon energy and $\mathcal E_0$ the oscillator energy, so
\begin{equation}
\epsilon_e=1+1.1352\left[1-\left(\frac{2.105}{13.0}\right)^2\right]=2.105 .
\end{equation}
Equation~\eqref{lst} then predicts
\begin{equation}
\epsilon(0)=2.105\times1.2292\times1.0248\times1.3611=3.61 .
\end{equation}
The strengths are 0.721 for rocking, 0.085 for bending and 0.699 for stretching, together 1.505.

\textbf{Q:} I would have expected the strong stretching band to dominate.

\textbf{A:} It does dominate the weight $S_j\omega_{Tj}^2=Q_j^2/(\epsilon_0V)$. The ratio of stretching to rocking in that weight is $(0.699/0.721)(1080/460)^2\simeq5.3$. The static response divides the weight by $\omega_{Tj}^2$. Rocking is softer, and for these inputs that compensates for its smaller weight.

\textbf{Q:} Still, 3.61 is not 3.9.

\textbf{A:} The shortfall is 0.29. If each of the six wavenumbers is shifted independently by 10 cm$^{-1}$ and the effects are added in quadrature, the prediction changes by 0.26. That is a scale of uncertainty, not a bound. The sharp-mode estimate supplies $1.505/(3.9-2.105)\simeq84\%$ of the step. This share also depends on which pairs are kept: a further pair often quoted inside the stretching band, transverse near 1200 and longitudinal near 1160 cm$^{-1}$, multiplies the product by $(1160/1200)^2$ and lowers the prediction to 3.37 and the share to 71\%. My conjecture for the rest is a combination of input error and absorption below the rocking peak, which the three modes omit. Band breadth can act in either direction, depending on the band shape. Lorentzian damping up to 100 cm$^{-1}$ hardly changes the estimate read from the peaks; Gaussian bands 80 to 120 cm$^{-1}$ wide move the longitudinal peaks up and make it too high by 0.4 to 0.5; broad wings under a narrow peak can add static strength that the peak positions miss. To support the attribution we need an argument that does not depend on three sharp modes.

\section*{Looking for another cause}

\textbf{Q:} Is there such an argument?

\textbf{A:} Causality supplies it. With our $e^{-i\omega t}$ convention, a response that follows its cause has no singularities in the upper half of the complex $\omega$ plane. Let $f(\omega)=\epsilon(\omega)-\epsilon_e$ be the response of everything slower than the electrons, with $\epsilon_e$ treated as constant over its range. Integrate $f/\omega$ along the real axis, pass above $\omega=0$ on a small semicircle, and close the path far away in the upper half plane. The total is zero. The far arc vanishes because $f$ falls to zero there, and the small clockwise semicircle gives $-i\pi f(0)$. Thus, with $\mathcal P$ denoting the principal value,
\begin{equation}
\mathcal P\!\int_{-\infty}^{\infty}\frac{f(\omega)}{\omega}\,d\omega=i\pi f(0).
\end{equation}
Take imaginary parts. Since $\epsilon''$ is odd, $\epsilon''/\omega$ is even, and
\begin{equation}
\epsilon(0)-\epsilon_e=\frac2\pi\int_0^\infty\frac{\epsilon''(\omega)}{\omega}\,d\omega .\label{area}
\end{equation}
The static excess must appear as absorption somewhere, whatever the shapes of the bands. As a test, the three silica modes were given a damping of 25 and then 60 cm$^{-1}$. Both times the area reproduced 1.505 to within $10^{-4}$. At the larger damping, 95\% of it lay between 300 and 1400 cm$^{-1}$.

\textbf{Q:} Could the electrons themselves respond more strongly at low frequency?

\textbf{A:} No; for absorption above a gap the change has the opposite sign. Causality gives each slice of electronic absorption at energy $x$ a susceptibility proportional to $1/(1-\mathcal E^2/x^2)$, as for an undamped oscillator. Below the gap this factor exceeds its value at $\mathcal E=0$, so the electronic part falls from the visible to zero frequency. With a rough gap of 9 eV, the largest fall comes from putting all the absorption at the gap, which gives 2.073. For these inputs, $\epsilon_e$ therefore lies between 2.073 and 2.135.

\textbf{Q:} And slow processes, such as hopping defects?

\textbf{A:} They would show as dielectric loss. Suppose $\epsilon''$ is constant between $f_1=1$ kHz and $f_2=100$ GHz. Equation~\eqref{area} assigns this interval
\begin{equation}
\Delta\epsilon=\frac2\pi\epsilon''\int_{f_1}^{f_2}\frac{df}{f}
=\frac2\pi\epsilon''\ln\frac{f_2}{f_1}.
\end{equation}
For an assumed loss tangent $\epsilon''/\epsilon$ of $10^{-3}$ throughout, $\epsilon''=0.0039$ and $\Delta\epsilon=0.046$. Processes much slower than your measurement cannot follow it and do not count.

So, of the step $3.9-2.105=1.795$, about 1.75 must come from absorption between 100 GHz and the electronic gap. In dry, pure silica the absorption there is vibrational. This attribution needs the low loss, but not the three-mode fit.

\textbf{Q:} My film may contain hydroxyl groups, which have permanent dipoles.

\textbf{A:} Let their number density be $N_d$ and their dipole moment $p$, and suppose they turn freely. With $c=\cos\theta$ and $x=pE/kT\ll1$, the Boltzmann weight is $e^{xc}\simeq1+xc$. Therefore
\begin{equation}
\langle c\rangle=\frac{\int_{-1}^1c(1+xc)\,dc}{\int_{-1}^1(1+xc)\,dc}
=\frac{2x/3}{2}=\frac{x}{3},
\end{equation}
so that $P=N_dp\langle c\rangle=N_dp^2E/(3kT)$ and
\begin{equation}
\Delta\epsilon=\frac{N_dp^2}{3\epsilon_0kT}.
\end{equation}
For 0.1 wt\% OH with a rough dipole of 1.7 D at 300 K, this is 0.023. The estimate ignores local-field enhancement and correlations, which could raise it; bonding to the network hinders turning and lowers it. The $1/T$ dependence would help you recognize freely turning dipoles.

\section*{Charge and displacement}

\textbf{Q:} Are the nuclei charged strongly enough to do all this?

\textbf{A:} The spectrum tells us. Orthonormal modes are also complete, $\sum_je_{ij}e_{kj}=\delta_{ik}$, so $\sum_jQ_j^2=\sum_iZ_i^2/m_i$. Expanding the product in Eq.~\eqref{lst} at high frequency gives
\begin{equation}
\epsilon\simeq\epsilon_e\Big[1-\frac1{\omega^2}\sum_j(\omega_{Lj}^2-\omega_{Tj}^2)\Big].
\end{equation}
Comparison with Eq.~\eqref{high} yields
\begin{equation}
\epsilon_e\sum_j(\omega_{Lj}^2-\omega_{Tj}^2)=\sum_jS_j\omega_{Tj}^2=\frac1{\epsilon_0V}\sum_i\frac{Z_i^2}{m_i}.
\end{equation}
Assign each silicon an isotropic charge $Ze$ and each oxygen $-Ze/2$. For $N$ formula units per volume, the right side is
\begin{equation}
\frac{Ne^2}{\epsilon_0}\left[\frac{Z^2}{m_{\rm Si}}+2\frac{(Z/2)^2}{m_{\rm O}}\right]
=\frac{Ne^2Z^2}{\epsilon_0}\left[\frac1{m_{\rm Si}}+\frac1{2m_{\rm O}}\right].
\end{equation}
In squared wavenumbers the left side is $2.105\times486\,000=1.02\times10^6$ cm$^{-2}$; multiplying by $(2\pi c)^2$ converts it to squared angular frequency. A density of 2.20 g/cm$^3$ then gives $Z=3.76$, of the order of the formal silicon charge of 4. The value is probably high. The sum rule fixes a mean-square charge, and a bridging oxygen has a larger charge for motion along the bridge than across it; a mean square 30\% above the squared mean would give about 3.5. The fourth pair of frequencies mentioned above would give 3.37. This is a credible size for nuclei carrying their electronic response with them. It does not mean that silicon has lost 3.76 electrons.

\textbf{Q:} How far do the atoms move?

\textbf{A:} Let $u$ be the mean silicon displacement minus the mean oxygen displacement. The lattice polarization is $NZeu$, and it also equals $\epsilon_0E\sum_jS_j$. Hence
\begin{equation}
u=\frac{\epsilon_0E\sum_jS_j}{NZe}.
\end{equation}
With the isotropic charges assumed above, this is 0.10 pm at 1 MV/cm, or 0.06\% of a rough 161 pm Si--O bond; the full step of 1.795 in place of 1.505 would give 0.12 pm, and charges that depend on the direction of motion would change the value somewhat. At 10 MV/cm, roughly the breakdown scale of good thin oxide, it is 1.0 pm. For comparison, an oscillator with the Si--O reduced mass and the rocking frequency has a thermal rms amplitude of 6.7 pm at 300 K. Thermal displacements average to no net polarization; the field-induced ones add. Their small size makes linear response reasonable, though it does not measure the nonlinear correction.

\section*{Capacitance and the limits of the argument}

\textbf{Q:} Does a fast interconnect escape the lattice contribution?

\textbf{A:} Not at gigahertz frequencies. The rocking mode lies at 13.8 THz, and at 10 GHz the undamped model's permittivity differs from its static value by only $5\times10^{-7}$. If one uniform dielectric fills the space around the wires, the potential at fixed voltages obeys Laplace's equation whatever the value of $\epsilon$. The charges, and so the capacitance, are then proportional to $\epsilon$ for any wire shape. In the model the lattice supplies $1.505/3.61=42\%$ of the capacitance; the step to the familiar value gives $1.795/3.9=46\%$.

Liners or caps made of other materials break the uniformity assumption, and the lattice share then applies to the permittivity of the silica itself, not to the whole structure. The inputs here are typical of dense, dry oxide, and the prediction of 3.61 lies about 7\% below the familiar 3.9. Moisture breaks the dry-film assumption: in the free-dipole estimate, 1 wt\% OH would add 0.23, about 6\% of the predicted value. Pores reduce the density of both electrons and vibrating charges, and so lower $\epsilon$, provided that they stay dry.

\textbf{Q:} Would every insulator show such a gap between $\epsilon(0)$ and $n^2$?

\textbf{A:} No. Germanium without free carriers is the opposite case, provided that $n$ is measured in the infrared, well below the electronic gap; germanium absorbs visible light. Its two atoms per cell are equivalent by inversion, so they have equal effective charges. Neutrality makes the charges sum to zero, hence each vanishes. The optical vibration then has $Q_j=0$, and within this linear model the static permittivity is purely electronic.

The argument also needs care in piezoelectric crystals such as quartz, where a slow field can strain the whole sample and add a further response. An isotropic glass has no linear piezoelectric effect. In dry silica the comparison is therefore between electrons alone in visible light and electrons plus infrared-active vibrations in the capacitor. The numerical output below lists the main silica inputs and results.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (rough typical values for amorphous SiO2)
refractive index at 589 nm: 1.46
photon energy: 2.105 eV
mean electronic energy, gap: 13.0, 9.0 eV
transverse wavenumbers: [ 460.  810. 1080.] cm^-1
longitudinal wavenumbers: [ 510.  820. 1260.] cm^-1
density: 2.20 g/cm^3; temperature: 300 K
comparison static constant: 3.9
RESULTS (dimensionless unless a unit is shown)
squared visible index: 2.1316
visible wavenumber: 16978 cm^-1
visible / highest transverse wavenumber: 15.7
lattice term in the visible: -0.0036
electronic part in the visible: 2.1352
electronic part at zero frequency: 2.1054
same, all absorption put at the gap: 2.0730
squared ratios w_L/w_T: [1.2292 1.0248 1.3611]
product of squared ratios: 1.7147
strength S, rocking: 0.721
strength S, bending: 0.085
strength S, stretching: 0.699
total lattice strength: 1.505
predicted static constant: 3.61
error from 10 cm^-1 input shifts: 0.26
comparison minus prediction: 0.29
lattice share of capacitance: 41.7 %
absorption area in 300-1400 cm^-1: 94.8 %
  (damping used for that area: 60 cm^-1)
effective Si charge: 3.76 e; O: -1.88 e
rocking frequency: 13.8 THz
rocking quantum: 57.0 meV
thermal energy kT: 25.9 meV
NEGLECTED EFFECTS
loss tangent assumed, 1 kHz to 100 GHz: 1e-03
permittivity from that relaxation: 0.046
OH content: 0.1 wt%; dipole: 1.7 D
permittivity from OH if free to turn: 0.023
lattice dispersion at 10 GHz: 4.6e-07
Si-O sublattice shift at 1 MV/cm: 0.100 pm
  as share of bond length: 0.062 %
Si-O sublattice shift at 10 MV/cm: 1.004 pm
  as share of bond length: 0.624 %
bond length used: 161 pm
thermal rms amplitude, Si-O oscillator: 6.7 pm
\end{verbatim}
